Negative differential resistance in double-barrier diodes does not prove coherent tunnelling

**Q:** I have a current-voltage curve of a double-barrier diode. The current rises, peaks, and falls by a large factor. I take that as proof that electrons cross both barriers as one coherent wave. The peak is a Fabry-Perot resonance, and a resonance needs phase. Where could this fail?

**A:** At the step from "a level exists in the well" to "each electron keeps its phase from emitter to collector". Let us work out the coherent current first, then damage the phase and see what changes.

Assume one parabolic band of mass m, independent electrons, and in-plane momentum conserved in tunnelling. Measure the energy E of motion across the layers from the emitter band edge. The emitter Fermi level is μ. A bias V lowers the collector by eV, and the potential drops linearly between the contacts.

Cut the structure at a plane inside the well. Seen from there, the two sides reflect with amplitudes r_L and r_R and transmit with probabilities T_L = 1 − |r_L|² and T_R = 1 − |r_R|². One round trip multiplies the wave by ρ = r_L r_R = |ρ|e^{iφ}. An electron may leave after 0, 1, 2, … round trips, so the amplitudes add to 1 + ρ + ρ² + … = 1/(1 − ρ), and

T = T_L T_R / |1 − ρ|².

The resonance is at φ = 0, modulo 2π.

**Q:** That is my argument. The terms add up because their phases agree. Scramble the phases and the peak is gone.

**A:** The peak of T is reduced, but the current contains an integral over T. Let the path with n round trips carry an extra phase Θ_n. Its cause does not matter, as long as Θ_n does not depend on φ and the disturbance leaves |ρ| unchanged. Then

|Σ_n ρⁿ e^{iΘ_n}|² = Σ_{n,m} |ρ|^{n+m} e^{i(n−m)φ} e^{i(Θ_n−Θ_m)}.

Average over the regular phase φ at fixed |ρ| and fixed Θ_n. Every term with n ≠ m contains a full oscillation and vanishes. In the terms with n = m the extra phases cancel, so

⟨T⟩_φ = T_L T_R Σ_n |ρ|^{2n} = T_L T_R / (1 − |ρ|²).

The disturbance has dropped out. For |ρ| = 0.8 the remaining sum is 1/(1 − 0.64) = 2.778. A numerical average with 200 arbitrary phase kicks gives 2.778 as well. As long as |ρ|, T_L and T_R stay fixed, loss of phase only redistributes transmission over φ, without changing its average. Over a wide range of energy they do vary, and the average need not be conserved.

**Q:** An average over a whole period of φ covers the entire spacing between levels. My emitter does not supply electrons over such a range.

**A:** Then we need the line shape. Let each round trip add an independent random phase θ, distributed symmetrically, with ⟨e^{iθ}⟩ = γ, where 0 ≤ γ ≤ 1. Two paths that differ by d round trips share all later kicks, so their interference is reduced by γ^d. Collecting the pairs by d gives

⟨|A|²⟩ = Σ_m |ρ|^{2m} [1 + 2 Re Σ_{d≥1} (γρ)^d].

The first sum is 1/(1 − |ρ|²). With z = γρ the bracket is 1 + 2 Re[z/(1 − z)] = Re[(1 + z)/(1 − z)] = (1 − |z|²)/|1 − z|². Hence

T_γ = T_L T_R (1 − γ²|ρ|²) / [(1 − |ρ|²) |1 − γρ|²].

For γ = 1 this is the coherent result. As a test with γ < 1, take ρ = 0.8e^{0.3i} and Gaussian kicks of 0.6 rad rms. Direct simulation gives ⟨|A|²⟩ = 9.07, and the formula gives 9.06.

Now go close to a resonance E_r with weakly transmitting barriers. Let ν be the number of round trips per second. The phase varies as φ = (E − E_r)/ħν. Define the escape widths Γ_L = ħνT_L and Γ_R = ħνT_R, with sum Γ. Define the phase-breaking width by γ = exp(−Γ_φ/2ħν), and let Γ_t = Γ + Γ_φ. To leading order in the small quantities,

|ρ| = √[(1 − T_L)(1 − T_R)] ≈ 1 − Γ/2ħν
1 − |ρ|² ≈ Γ/ħν
1 − γ²|ρ|² ≈ Γ_t/ħν
1 − γρ ≈ [Γ_t/2 − i(E − E_r)]/ħν.

Insert these, with T_L T_R = Γ_L Γ_R/(ħν)². All factors ħν cancel:

T_γ(E) = Γ_L Γ_R (Γ_t/Γ) / [(E − E_r)² + Γ_t²/4].

The peak height is 4Γ_L Γ_R/(Γ Γ_t), which falls as phase breaking grows. The integral of 1/(x² + Γ_t²/4) over x is 2π/Γ_t, so the area is

∫T_γ dE = 2πΓ_L Γ_R/Γ,

without Γ_φ. The line is lower and wider in the same proportion.

**Q:** How much of that area is still coherent? Perhaps the coherent part carries the current and the rest is a small correction.

**A:** The part with a definite phase is the square of the averaged amplitude. That average is Σ_n (γρ)ⁿ = 1/(1 − γρ), so this part is T_L T_R/|1 − γρ|². Divide by T_γ:

coherent share = (1 − |ρ|²)/(1 − γ²|ρ|²) ≈ Γ/Γ_t.

For Γ_φ ≫ Γ almost all the resonant current is carried by electrons that have lost their phase, yet the area is unchanged.

**Q:** Then let me see the current itself, including the emitter electrons and their in-plane motion.

**A:** For motion across the layers, velocity times dk is dE/ħ. With two spins,

J = (2e/2πħ) ∫dE T(E) ∫ d²k/(2π)² (f_L − f_R),

where f_L and f_R are the emitter and collector occupations. The in-plane integral is (m/2πħ²)∫dε over the in-plane energy ε. Since ∫₀^∞ dε/[1 + e^{(E+ε−μ)/kT}] = kT ln[1 + e^{(μ−E)/kT}],

J = (em/2π²ħ³) ∫ T(E) S(E) dE
S(E) = kT ln{[1 + e^{(μ−E)/kT}] / [1 + e^{(μ−eV−E)/kT}]}.

If S, Γ_L and Γ_R hardly change across the line, S(E_r) comes out of the integral and the area does the rest:

J = (e/ħ)(Γ_L Γ_R/Γ)(m/πħ²) S(E_r).

**Q:** That is still wave theory with noise added. What does someone obtain who speaks of two separate tunnelling events from the start?

**A:** Let n be the occupation of a well state with given in-plane momentum. Electrons enter from the emitter at the rate (Γ_L/ħ)f_L(1 − n) and return at (Γ_L/ħ)n(1 − f_L). The products n f_L cancel in the difference, which is (Γ_L/ħ)(f_L − n). The collector side works likewise. In the steady state

Γ_L(f_L − n) = Γ_R(n − f_R), so n = (Γ_L f_L + Γ_R f_R)/Γ.

The flow to the collector is

(Γ_R/ħ)(n − f_R) = (Γ_L Γ_R/ħΓ)(f_L − f_R).

Multiply by e and by the two-dimensional density of states m/πħ², spin included, and integrate over ε. The integral of f_L − f_R is S(E_r), and the result is the same J as before.

**Q:** Here each state keeps its in-plane energy. In a truly sequential process the electron would relax in the well.

**A:** Within one subband that does not matter, provided Γ_L and Γ_R do not depend on in-plane energy. Relaxation moves electrons between well states but conserves their total number N. Let N_L and N_R be the numbers the well would hold with occupations f_L and f_R. Summing the balance over all states gives Γ_L(N_L − N) = Γ_R(N − N_R), with no relaxation rate in it. N is fixed, and so is the current.

**Q:** I accept equal currents at a given level position. But why would the sequential current fall when I raise the bias?

**A:** Because of what happens at the emitter barrier, which both pictures share. The bias pulls E_r down towards the emitter band edge. Two things then compete: S(E_r) grows, while Γ_L shrinks. To see the latter, follow a decaying wave of constant κ in the barrier to the emitter edge, where the wave number is k. Matching value and slope gives an outgoing amplitude 2κ/(κ − ik), which tends to 2 for small k. The escaping flux is k times its square, so Γ_L ∝ k ∝ √E_r near the edge.

For a simple limit take zero temperature, an empty collector and Γ_L ≪ Γ_R. Then Γ_L Γ_R/Γ ≈ Γ_L and S = μ − E_r, so

J ∝ √E_r (μ − E_r).

The derivative vanishes when (μ − E_r)/(2√E_r) = √E_r, that is, at E_r = μ/3. Beyond this point more bias means less current. Once E_r < 0, no emitter state has the required energy of motion across the layers, and the resonant supply ends.

In-plane momentum conservation is essential here. Without it, an emitter electron could turn in-plane energy into energy across the layers, or the reverse, and still enter the subband when its bottom lies below the emitter edge. Phase memory between the first and second barrier appears nowhere in this reasoning.

**Q:** Put numbers on it. My diode is GaAs with AlGaAs barriers.

**A:** Take rough typical values: mass 0.067 electron masses throughout, barriers 0.25 eV high and 6 nm thick, a 5 nm well, μ = 40 meV, and 77 K. For the coherent current, the wave equation is solved through the whole structure and T(E)S(E) is integrated. For the sequential current, the two halves are treated separately and their widths enter the rate balance.

V (V), E_r (meV), J coherent, J sequential (kA/cm²)
0.100, 32.5, 2.57, 2.58
0.120, 22.3, 3.88, 3.90
0.140, 12.0, 4.09, 4.11
0.160, 1.6, 1.91, 1.92
0.170, none, 0.089, 0

Both curves peak at 0.134 V on a 2 mV grid. There E_r = 15.1 meV, close to the simple estimate μ/3 = 13.3 meV, although the temperature is not zero. The widths are Γ_L = 0.0264 meV and Γ_R = 0.377 meV, so Γ = 0.404 meV.

The sequential value can be followed by hand. The well level holds 4.59×10¹⁰ electrons per cm², counting the tails of its wave function in the barriers. Each leaves for the collector at the rate Γ_R/ħ = 0.377×10⁻³ eV/(6.58×10⁻¹⁶ eV s) = 5.73×10¹¹ s⁻¹. The product with e is 4.2×10³ A/cm², or 4.2 kA/cm². The coherent integral gives 4.18 kA/cm² and the sequential formula 4.21 kA/cm², a difference of 0.7% of the coherent value. This is comparable with Γ/μ = 1%.

In-plane relaxation with Pauli blocking lowers the mean in-plane energy in the well from 15.3 to 8.7 meV at the relaxation rate chosen in the program; complete relaxation would bring it to about 7 meV. The current stays at 4.21 kA/cm².

**Q:** And if you dephase the wave calculation step by step?

**A:** Hold γ fixed along each curve, and label the curve by the Γ_φ that this γ gives at 0.134 V. The columns below are Γ_φ, the peak of T and the current, both at 0.134 V, and the ratio of the largest current to that at 0.200 V.

Γ_φ (meV), peak T, J (kA/cm²), ratio
0, 0.242, 4.18, 87
0.5, 0.109, 4.13, 64
2, 0.041, 3.98, 35
8, 0.012, 3.46, 11

At Γ_φ = 2 meV the coherent share is 0.404/2.404 = 17%. The transmission peak has fallen by a factor of 5.9, but the current by only 4.8%. At 8 meV the share is only 5 to 6%, and the current still drops elevenfold after its peak. The kicks act at a plane in mid-well; moving that plane close to either barrier changes the currents at 0.134 V by less than 0.3% for Γ_φ from 2 to 8 meV, and the ratios by up to 7%.

Part of the loss of current at large Γ_φ comes from the emitter band edge. A Lorentzian of unit area has a weight of about Γ_t/(2πΔ) beyond a distance Δ on one side, if Δ ≫ Γ_t. With Δ = 15 meV, raising Γ_t from 0.4 to 2.4 meV puts about another 2.1% of the line below the emitter edge, where it finds no electrons. That is a little under half of the 4.8%. Supply and widths also vary across the line, but I have not separated the remaining contributions.

**Q:** Then phase is irrelevant to the effect?

**A:** No. The well level is itself an interference effect, since it requires a wave to keep some phase memory from one round trip to the next. Let γ = 0, so that phase is lost on each trip. Then T = T_L T_R/(1 − |ρ|²), which has no resonance. The computed current rises at every step from 0.050 to 0.200 V, from 0.54 through 0.99 at 0.134 V to 1.35 kA/cm². These values are for phase loss at mid-well; placing the plane near either barrier shifts them by up to 8% and keeps the steady rise. There is no NDR. Partial memory is enough to restore it: with γ = 0.5 the current again peaks and then falls by about half.

The sequential regime with a nearly unchanged peak current is therefore a window:

Γ ≪ Γ_φ ≪ μ and 2πħν.

Here 2πħν, with ħν = 24.9 meV, gives 156 meV as a rough estimate of the level spacing, since ν itself changes with energy; at 0.134 V the next level of the model lies about 180 meV higher. The electron must remember its phase long enough to form the level, but not until it escapes. With Γ = 0.4 meV and μ = 40 meV there is room for both, though not with much to spare: at Γ_φ = 4 meV the coherent share is 9 to 10%, and the current at 0.134 V is about 9% below its coherent value.

**Q:** Can you show that the missing emitter states cause the drop?

**A:** Go to 0.180 V, where the level is below the emitter edge and the coherent current is 0.058 kA/cm². Lower only the emitter floor by 40 meV, keeping the bias, the potential between the contacts and both Fermi levels fixed. The current becomes 7.9 kA/cm². It exceeds the old peak, but the emitter is now filled over 80 meV instead of 40 meV, so the two heights are not a like-for-like comparison. What matters is that the current returns when states are supplied at the level's energy.

**Q:** How far should I trust these values for a real diode?

**A:** As long as Γ ≪ μ, the equality of the two currents is more robust than their size. AlGaAs barriers have a heavier mass, roughly 0.092. At 0.114 V this moves E_r from 25.4 to 18.1 meV and cuts the coherent current from 3.56 to 1.26 kA/cm²; the sequential value is also 1.26 kA/cm². Both values for the heavier mass ignore that, with unequal masses, in-plane motion lowers the effective barrier; this raises the coherent current by about a tenth. Charge in the well raises the level by roughly 2 to 3 meV at the peak. Depletion in the collector and accumulation in the emitter each add some tens of millivolts to the terminal voltage. The full-depletion formula in the program gives 35 mV for the collector, which is too low: a drop below μ/e = 40 mV cannot empty the layer. At 300 K, with the same Fermi level, the coherent peak is about 7 kA/cm² and the ratio to the current at 0.200 V is only between 2 and 3; the valley then lies at a lower bias, near 2 kA/cm², so the peak-to-valley ratio is about 3.5. Diodes built for high frequencies use thinner barriers and carry much larger current densities. Their levels are also wider: in this model 3 nm barriers give Γ/μ of about 17%, and the sequential formula then exceeds the coherent current by about 18%. The ratio of 87 at 77 K is far above what I would expect of a real device, where roughly ten is a more sensible scale. The model omits phonon-assisted tunnelling, which adds valley current, as well as quantized states in the emitter accumulation layer and nonparabolic bands.

**Q:** Could I at least use my valley current to measure coherence?

**A:** Not by itself. Phase breaking raises it in this model, but so does temperature, and phonon-assisted tunnelling would add to it. You need a quantity in which Γ_t appears at leading order, such as a line resolved more finely than its own width, together with an independent value of Γ. Even then, a spread of E_r across the device area widens the line without breaking any phase. It also leaves the area alone, because shifting a Lorentzian does not change its integral.

**Q:** So what may I conclude from my curve?

**A:** If the drop is this resonance and not some other instability, you may conclude that the well has a level narrow enough to lose its emitter supply, and that in-plane momentum is conserved well enough for that loss to show. Whether an electron keeps its phase until it reaches the collector is a question about Γ_φ/Γ, and the resonant peak current is nearly blind to that ratio as long as the emitter supplies a continuous range of energies and Γ_t is much smaller than both μ and the level spacing. If the electrons come from a quantized level in an accumulation layer, this result cannot be used as it stands. The numerical check computes the main currents and widths quoted for the 6 nm barriers; the values for 3 nm barriers follow from the same model with the thickness changed.

Numbers as computed

```
masses: well 0.067, real barrier 0.092 (units of m0)
barrier 0.25 eV, 6.0 nm; well 5.0 nm
Fermi level 40 meV, T 77 K, kT 6.64 meV
random kicks: mean |A|^2 9.070, formula 9.056
phase average: clean 2.77778, history 2.77778
joined halves vs whole, max rel. error 4.7e-10
V (V), Er (meV), J coherent, J sequential (kA/cm2)
0.080  42.74 1.1201 1.1221
0.090  37.64 1.7896 1.7979
0.100  32.53 2.5662 2.5826
0.110  27.41 3.3080 3.3316
0.120  22.28 3.8764 3.9046
0.130  17.13 4.1663 4.1950
0.140  11.98 4.0879 4.1140
0.150   6.81 3.5046 3.5250
0.160   1.63 1.9098 1.9184
0.170   none 0.0892 0.0000
0.180   none 0.0584 0.0000
0.190   none 0.0501 0.0000
0.200   none 0.0479 0.0000
peak bias: coherent 0.134 V, sequential 0.134 V
at 0.134 V: Er 15.07 meV, hbar*nu 24.86 meV
GL 0.0264, GR 0.3774, sum 0.4037 meV
supply S(Er) 25.08 meV
J coherent 4.1847, sequential 4.2132 kA/cm2
largest difference for Er 5 to 35 meV: 0.73 %
peak T: whole 0.2420, formula 0.2443
Gphi (meV), top T, J at peak bias, max J (kA/cm2), maxJ/J(0.2 V)
0.0 0.2420 4.1847 4.1847 87.3
0.5 0.1088 4.1331 4.1331 64.0
2.0 0.0411 3.9834 3.9836 34.8
8.0 0.0119 3.4567 3.4603 11.2
phase lost each trip: J 0.5380 at 0.050 V,
  0.9916 at 0.134 V, 1.3529 kA/cm2 at 0.200 V
J with in-plane relaxation 4.2130 kA/cm2
mean in-plane energy: free 15.25 meV,
  relaxed 8.67 meV
at 0.180 V: J 0.05842 kA/cm2; emitter floor
  lowered by 40 meV: J 7.9142 kA/cm2
barrier mass, 0.114 V: Er 25.36 -> 18.10 meV
  J coherent 3.5628 -> 1.2595, seq. 1.2612 kA/cm2
well charge 4.59e+10 cm-2, level shift 2.73 meV
field 78.8 kV/cm, doping 6.30e+17 cm-3
collector depletion 8.9 nm, extra drop 35 mV
300 K, same Fermi level: max J 6.8080 kA/cm2,
  at 0.120 V, maxJ/J(0.2 V) 2.5
```
